How ammonia decomposition raises the equilibrium gallium pressure above GaN

**Q:** GaN is a pure solid. At a given temperature I would expect one equilibrium gallium pressure above it, as for a liquid metal. Why should the state of the ammonia matter?

**A:** Because GaN contains two elements. At equilibrium the solid fixes the sum of the gallium and nitrogen chemical potentials, not each one separately. If the gas offers nitrogen at a lower chemical potential, gallium must make up the difference, so its pressure must be higher. The growth reaction that supplies nitrogen from ammonia is

Ga(g) + NH₃(g) → GaN(s) + (3/2) H₂(g).

Let ξ count the formula units of GaN formed. At fixed temperature T and total pressure P, the Gibbs energy G changes as

dG/dξ = μ_GaN + (3/2) μ_H2 − μ_Ga − μ_NH3.

Hydrogen enters with a plus sign and ammonia with a minus sign. More hydrogen and less ammonia therefore both make growth less favourable.

**Q:** That is a statement about signs. What is the pressure?

**A:** I take the gas as ideal, the gallium vapour as monatomic and the solid as pure. Each gas then has

μ_i = μ_i° + kT ln(p_i/P°),

with P° the standard pressure. Write ΔG₁° for the standard Gibbs energy of the growth reaction, and K₁ = exp(−ΔG₁°/kT). Inserting the chemical potentials gives

dG/dξ = ΔG₁° + kT ln[ (p_H2/P°)^(3/2) / ((p_Ga/P°)(p_NH3/P°)) ].

Let p* be the gallium pressure at which this derivative vanishes, so that GaN neither grows nor dissolves. Since ΔG₁° = −kT ln K₁, the argument of the logarithm must equal K₁, and

p*/P° = (p_H2/P°)^(3/2) / [K₁ (p_NH3/P°)].   (1)

For a supplied gallium pressure p_in, the driving force is A = −dG/dξ:

A = kT ln K₁ + kT ln[ (p_in/P°)(p_NH3/P°) / (p_H2/P°)^(3/2) ]
 = kT ln(p_in/p*).   (2)

Positive A means growth. Any rise of p* at fixed p_in lowers A.

**Q:** You call this equilibrium, yet ammonia at growth temperature is itself far from equilibrium. Is that not a contradiction?

**A:** It is a constrained equilibrium. The exchange between solid, gallium, ammonia and hydrogen is balanced, while N₂ is assumed inactive in both directions: the N₂ in the gas does not react back, and the solid does not give off N₂. Thermodynamics does not supply the decomposed fraction α; the residence time and the surfaces do. I treat α as given, and it must be the value in the gas next to the crystal.

**Q:** Then express the pressures through α.

**A:** Let one mole of inlet gas contain x moles of NH₃, h of H₂ and b = 1 − x − h of N₂. Gallium is a trace and is left out of the total. The decomposition

NH₃ → (1/2) N₂ + (3/2) H₂

turns αx moles of ammonia into αx/2 of N₂ and 3αx/2 of H₂. The amounts are then

NH₃: x(1 − α)
H₂: h + 3αx/2
N₂: b + αx/2
total: x + h + b − αx + 2αx = 1 + αx.

Each partial pressure is P times the mole fraction:

p_NH3 = P x(1 − α)/(1 + αx)
p_H2 = P (h + 3αx/2)/(1 + αx).

Insert these in (1). The power of P is 3/2 − 1 = 1/2, and the power of (1 + αx) is −3/2 + 1 = −1/2. Hence

p*/P° = (P/P°)^(1/2) (h + 3αx/2)^(3/2) / [K₁ x(1 − α)(1 + αx)^(1/2)].   (3)

At fixed α, p* grows as the square root of the total pressure. In a reactor α may itself change with pressure, and (3) does not describe that.

**Q:** The factor (1 + αx)^(1/2) sits in the denominator. Decomposition expands the gas and dilutes the hydrogen. Could dilution win, so that p* falls?

**A:** It cannot, and this can be shown for each gas separately. From (1), ln p* contains (3/2) ln p_H2 and −ln p_NH3. Differentiate the hydrogen part with respect to α:

S_H = (3/2)[ (3x/2)/(h + 3αx/2) − x/(1 + αx) ].

Over the common denominator, the numerator in the bracket is

x[(3/2)(1 + αx) − h − 3αx/2] = x(3/2 − h),

because the terms in αx cancel. Therefore

S_H = (3/2) x(3/2 − h) / [(h + 3αx/2)(1 + αx)].

The ammonia part gives

S_N = 1/(1 − α) + x/(1 + αx)
 = [1 + αx + x − αx] / [(1 − α)(1 + αx)]
 = (1 + x) / [(1 − α)(1 + αx)].

Since h ≤ 1, the difference 3/2 − h is positive. Both slopes are positive for 0 < α < 1 and any x > 0, and

d ln p*/dα = S_H + S_N > 0,  dA/dα = −kT(S_H + S_N) < 0.

The physical reason is that decomposition yields a gas with 3/2 H₂ for every two molecules formed, and the total rises by one molecule per ammonia lost. Each added molecule of gas thus brings 3/2 molecules of hydrogen, which is richer than any possible starting mixture. So the hydrogen fraction rises.

Dilution does weaken the total effect. In a closed vessel of fixed volume, filled at pressure P and held at constant temperature, the partial pressures lack the divisor 1 + αx. Then p* is larger than (3) by the factor (1 + αx)^(1/2). For x = 0.25 and α = 0.5 this is 1.125^(1/2) = 1.06, a difference of six per cent.

**Q:** Give me numbers, and say where they come from.

**A:** I choose round parameters for a model, not tabulated data for GaN: T = 1300 K, P = P° = 100 kPa, x = 0.25, and ΔG₁° = −2 eV. With kT = 0.11203 eV,

K₁ = exp(2/0.11203) = 5.67 × 10⁷.

Take first a mixed carrier with h = 0.5 and b = 0.25. Without decomposition,

p* = 100 kPa × 0.5^(3/2) / (5.67 × 10⁷ × 0.25) = 2.49 mPa.

At α = 0.5 the total is 1.125 moles, so the ammonia pressure is 100 × 0.125/1.125 = 11.1 kPa and the hydrogen pressure is 100 × 0.6875/1.125 = 61.1 kPa. Then

p* = 100 kPa × 0.611^(3/2) / (5.67 × 10⁷ × 0.111) = 7.58 mPa.

The absolute values depend strongly on ΔG₁°: a shift of 0.1 eV changes them by a factor exp(0.1/0.11203) = 2.4. The ratio 7.58/2.49 = 3.04 does not depend on it, because K₁ cancels.

**Q:** How much of that factor of three is due to hydrogen, and how much to ammonia?

**A:** Equation (1) is a product, so the factors separate:

hydrogen: (61.1/50.0)^(3/2) = 1.35
ammonia: 25.0/11.1 = 2.25
product: 1.35 × 2.25 = 3.04.

The separation was also tested without using (1). One of the two gases was changed while N₂ filled the rest, and the neutral gallium pressure was located from numerical derivatives of the total Gibbs energy. Each change alone raised p*, and the two factors multiplied to the joint one.

For a model gallium supply of 10 Pa, with condensation to liquid gallium left out, the driving force falls from 0.929 to 0.805 eV. The loss is kT ln 3.04 = 0.125 eV. Along the ammonia reaction, growth remains strongly favoured in this model; a threefold rise in p* does not by itself stop it.

**Q:** So the lost ammonia matters more. Is that general?

**A:** No. It depends on the hydrogen already present. Compare the local slopes by setting S_H = S_N and multiplying by (1 + αx)(1 − α)(h + 3αx/2):

(3/2)x(3/2 − h)(1 − α) = (1 + x)(h + 3αx/2).

Move the terms with α to the right:

(9/4)x − (3/2)xh − h − xh = α(3x/2)[(3/2 − h) + (1 + x)].

The crossover is therefore at

α× = [9x/4 − h(1 + 5x/2)] / [(3x/2)(5/2 − h + x)].   (4)

The ratio S_H/S_N is proportional to (1 − α)/(h + 3αx/2), which falls as α rises. Hydrogen thus has the larger slope below α×, and ammonia above it. If α× is negative, ammonia has the larger slope throughout.

For the mixed carrier, the numerator is 0.5625 − 0.8125 = −0.25 and the denominator is 0.844, so α× = −0.30: ammonia leads from the start. At α = 0.5 the slopes are S_H = 0.48 and S_N = 2.22. A further rise of α by 0.01 then raises p* by about 2.8 per cent.

With a nitrogen carrier, h = 0 and b = 0.75, (4) reduces to

α× = 3/(5 + 2x) = 3/5.5 = 0.545.

Up to this point the added hydrogen has the stronger local effect. Between α = 0.1 and 0.5, the hydrogen pressure rises from 3.66 to 16.7 kPa and the ammonia pressure falls from 22.0 to 11.1 kPa. The factors are

hydrogen: (16.7/3.66)^(3/2) ≈ 9.7
ammonia: 22.0/11.1 ≈ 2.0.

Together they raise p* from 0.056 to 1.08 mPa, about nineteenfold. Over the same interval the mixed carrier shows a rise from 3.05 to 7.58 mPa, a factor of 2.5. The nitrogen carrier has the lower p* at each of these values of α, but the greater relative sensitivity.

**Q:** With h = 0 and α = 0, your formula gives p* = 0 and an infinite driving force. That cannot be physical.

**A:** It is the limit of a gas with no hydrogen at all. For h = 0 and small α, (3) becomes

p*/P° ≈ (P/P°)^(1/2) (3αx/2)^(3/2)/(K₁x)
 = (3/2)^(3/2) (P/P°)^(1/2) x^(1/2) α^(3/2)/K₁.

The power 3/2 comes from the hydrogen stoichiometry. But growth itself releases 3/2 H₂ per gallium atom. Converting all of a 10 Pa supply would add about 15 Pa of hydrogen if it stayed in the gas. Equation (2) describes the gas before this happens, so it represents conditions during growth only if the hydrogen already present is much larger than this. The ammonia present must likewise be much larger than the 10 Pa that growth would consume. At α = 0.1 the hydrogen pressure is 3.66 kPa and the ammonia pressure 22.0 kPa, so both conditions hold. At α = 0 the one for hydrogen fails.

**Q:** There is an infinity at the other end too. As α → 1, p* diverges. Does complete decomposition make GaN infinitely unstable?

**A:** Spontaneous decomposition does not reach α = 1. It stops at the ammonia equilibrium. Let K₂ be the equilibrium constant of ammonia decomposition, and define its reaction quotient

Q₂ = (p_N2/P°)^(1/2) (p_H2/P°)^(3/2) / (p_NH3/P°).

Decomposition proceeds while Q₂ < K₂. To see what this means for gallium, subtract the decomposition reaction from the growth reaction. Ammonia and hydrogen cancel:

Ga + (1/2) N₂ → GaN, with equilibrium constant K₁/K₂.

If N₂ could react, the neutral gallium pressure for this route would be

p*_N2 = P° (K₂/K₁)(p_N2/P°)^(−1/2).

Dividing (1) by this expression gives

p*/p*_N2 = Q₂/K₂.   (5)

As long as ammonia is out of equilibrium in the direction of decomposition, p* lies below the value for growth from N₂. This is the thermodynamic advantage of ammonia, and decomposition uses it up. It also means that a supply lying between p* and p*_N2 grows GaN from ammonia while the solid is unstable against loss of N₂. With the parameters used below, p*_N2 is 24 to 27 Pa in the mixed carrier and 15 to 16 Pa in the nitrogen carrier, above the 10 Pa supply at every α. The positive driving forces found above therefore rest on the assumption that the solid does not give off N₂.

**Q:** You need Q₂ to rise steadily with α. The N₂ fraction may fall if the carrier is mostly nitrogen.

**A:** It may, but Q₂ still rises. In Q₂ the total 1 + αx has the power −1/2 − 3/2 + 1 = −1, so

d ln Q₂/dα = x/[4(b + αx/2)] + 9x/[4(h + 3αx/2)] + 1/(1 − α) − x/(1 + αx).

The first two terms are positive. For 0 < α < 1 the third exceeds 1, while the last subtracts less than 1. The sum is positive. As α → 1 the ammonia pressure in the denominator of Q₂ vanishes, so Q₂ grows without limit. If decomposition starts with Q₂ < K₂, there is thus a single value α_eq at which Q₂ = K₂. There the two gallium pressures coincide.

I take −1 eV for the standard Gibbs energy of decomposition, again a round parameter, which gives K₂ = 7.53 × 10³. In the mixed carrier at α = 0.5, the ratio (5) is 3.0 × 10⁻⁴: half the ammonia is gone, yet the remainder is still a far stronger nitrogen source than N₂. Equilibrium lies at 1 − α_eq = 2.1 × 10⁻⁴, where p* = 24 Pa. This exceeds the 10 Pa supply, and

A = 0.112 eV × ln(10/24.2) ≈ −0.10 eV.

GaN would now tend to dissolve. For the nitrogen carrier the limit is 16 Pa, lower because more N₂ is present, but also above the supply. This change of sign depends on the round parameters: with ΔG₁° = −2.1 eV both limits fall by the factor 2.4, to 9.9 and 6.5 Pa, and A stays positive for the 10 Pa supply.

**Q:** If I seal GaN in such a gas without gallium, will I measure p*?

**A:** Only if p* is small compared with the ammonia pressure. Dissolution by the reverse reaction releases one NH₃ with each gallium atom, and this ammonia lowers the pressure needed for balance. Let z be the final gallium pressure and p₀ the initial ammonia pressure. If the change of hydrogen is negligible, (1) requires the product of gallium and ammonia pressures to stay at p*p₀:

z(p₀ + z) = p*p₀.

For p* ≪ p₀ this gives z ≈ p*. That holds in the mixed carrier at α = 0.5, where p₀ is 11.1 kPa and p* is 7.58 mPa. At α_eq, however, p₀ = 4.26 Pa and p* = 24.2 Pa. The positive root is

z = −2.13 + (2.13² + 4.26 × 24.2)^(1/2) ≈ 8.2 Pa,

which is 0.34 of p*. This assumes that N₂ and the decomposition reaction stay inactive during the release. The neutral pressure of the original gas is still 24 Pa; the sealed experiment has changed the gas.

**Q:** What else could make (3) fail while (1) survives?

**A:** Equation (3) assumes that the atom balance of the inlet also holds at the surface. If diffusion separates light hydrogen from the heavier gases, the local pressures must be put into (1) directly. Gallium hydrides would add gallium-bearing vapour beyond the atomic pressure p*. Liquid gallium sets a separate limit: where p* exceeds the vapour pressure of the liquid, droplets can form before the gas reaches p*. At 1300 K that vapour pressure is only about 1 Pa. The supply of 10 Pa used above is therefore a supersaturated vapour, and the gallium pressures of 8, 16 and 24 Pa could not last once liquid forms. They illustrate the equations, not a working reactor. None of these effects is in the numbers here.

Within its assumptions, (3) was tested against numerical derivatives of the Gibbs energy for four carriers and four values of α. The largest relative difference was 3.6 × 10⁻⁷, within the tolerance set by the neglected gallium share of the gas. The rise of hydrogen, the fall of ammonia and the rise of Q₂ were checked on a grid of inlet mixtures with x from 0.02 to 1.

Computed values

```
temperature = 1300 K; kT = 0.11203 eV
total pressure = 100 kPa
inlet NH3 fraction x = 0.25
growth standard Gibbs energy = -2.0 eV
decomposition standard Gibbs energy = -1.0 eV
K1 = 5.6690e+07; K2 = 7.5293e+03 (dimensionless)
supplied Ga pressure = 10 Pa
mixed carrier: inlet H2 = 0.50, inlet N2 = 0.25
 a    NH3/kPa  H2/kPa   p*/mPa   driving force/eV
 0.0   25.000   50.000    2.4947  0.9294
 0.1   21.951   52.439    3.0515  0.9068
 0.3   16.279   56.977    4.6603  0.8594
 0.5   11.111   61.111    7.5843  0.8048
 0.9    2.041   68.367   48.8612  0.5961
nitrogen carrier: inlet H2 = 0.00, inlet N2 = 0.75
 a    NH3/kPa  H2/kPa   p*/mPa   driving force/eV
 0.1   21.951    3.659    0.0562  1.3542
 0.3   16.279   10.465    0.3668  1.1441
 0.5   11.111   16.667    1.0802  1.0231
 0.9    2.041   27.551   12.4996  0.7488
mixed carrier, a from 0 to 0.5, factors in p*:
 hydrogen alone = 1.3512
 ammonia alone = 2.2500
 both = 3.0402
 driving force lost = 0.1246 eV
mixed carrier at a = 0.5, logarithmic slopes:
 hydrogen = 0.4848; ammonia = 2.2222
crossover a, nitrogen carrier = 0.5455
crossover a, mixed carrier = -0.2963
small-a exponent, nitrogen carrier = 1.5000
p* ratio for P/4 against P = 0.5000
mixed carrier: 1 - a_eq = 2.1299e-04
 p* at a_eq = 24.249 Pa
nitrogen carrier: 1 - a_eq = 9.1284e-05
 p* at a_eq = 15.874 Pa
mixed, a = 0.5: p*/nitrogen-route p* = 3.0093e-04
mixed, a_eq: NH3 pressure = 4.260 Pa
closed release/p*, mixed, a = 0.5: 0.999999
closed release/p*, mixed, a_eq: 0.3403
largest relative formula error = 3.6e-07
inlet mixtures scanned = 165
```
